# Dirac points of graphene: two orbitals protect them, six orbitals under Li lose them

**Premises.** I keep one orthonormal $p_z$ orbital per carbon, nearest-neighbour hopping $-t$ with $t>0$, no magnetism and no spin-orbit coupling. The common on-site energy is my zero. The bond length is $a$, and the bonds from A to B are $\delta_1=a(0,1)$ and $\delta_{2,3}=a(\pm\sqrt3/2,-1/2)$. Bloch sums carry the phase $e^{i\mathbf k\cdot\mathbf r}$, with the origin at a hexagon centre. The valleys are $\xi\mathbf K$, with $\mathbf K=(4\pi/(3\sqrt3a),0)$ and $\xi=\pm1$. I write $\omega=e^{2\pi i/3}$.

## 1. Symmetry first, with two orbitals

The little group of $\mathbf K$ in free-standing graphene is $D_{3h}$. The threefold rotation about the hexagon centre acts on the A and B sums at $\mathbf K$ as
$$D(C_3)=\mathrm{diag}(\omega,\omega^*).$$
Its trace is $-1$, and the horizontal mirror gives $-2$, so the pair is the representation $E''$.

A $\pi$ rotation about the hexagon centre swaps A and B and reverses $\mathbf k$. Time reversal restores $\mathbf k$. Their product $C_2T$ therefore acts at fixed $\mathbf k$ as $\sigma_x$ times complex conjugation. It preserves $\sigma_x$ and $\sigma_y$ and reverses $\sigma_z$, which leaves
$$H(\mathbf k)=h_0+d_x\sigma_x+d_y\sigma_y .$$

At $\mathbf K$, commuting with $D(C_3)$ removes the off-diagonal element. With $\sigma_z$ already gone, the two levels coincide: $C_3$ and $C_2T$ together hold the degeneracy at $\mathbf K$.

For $\mathbf k=\mathbf K+\mathbf q$, $C_3$ requires $h(R\mathbf q)=\omega^*h(\mathbf q)$, where $h=d_x-id_y$ and $R$ rotates by $2\pi/3$. Of the two linear forms $q_x\mp iq_y$, the upper sign meets this condition and the lower one does not. A linear term in $h_0$ is not invariant under $C_3$, so it drops out too. The phase of the remaining coefficient can be absorbed in the relative phase of A and B. The other valley follows by time reversal.

The hopping model supplies the coefficient. Expanding $h=-t\sum_je^{i\mathbf k\cdot\delta_j}$ about $\xi\mathbf K$ gives, to first order,
$$H=\tfrac32ta\,(\xi q_x\sigma_x+q_y\sigma_y).$$

## 2. Moving the point without opening it

Now I break $C_3$ but keep $C_2T$ and the primitive translations: the bond along $\delta_1$ gets hopping $-gt$ with $g>0$. Then
$$h=-t\left[g\,e^{ik_ya}+2\cos\!\left(\tfrac{\sqrt3}{2}k_xa\right)e^{-ik_ya/2}\right].$$
For $g<2$ a zero lies on $k_y=0$ at
$$k_xa=\frac{2}{\sqrt3}\arccos\!\left(-\frac g2\right),$$
and its partner lies at $-k_x$.

I take an assumed ratio $g=$ 1.1. The crossing sits at $k_xa=$ 2.4863, against 2.4184 for $\mathbf K$. At $\mathbf K$ itself the levels are now split by $2|g-1|t=$ 0.200 $t$, yet the crossing survives beside it. Setting $g=1$ restores $C_3$ and returns the crossing to $\mathbf K$.

Next, the Berry phase. Write $h=|h|e^{-i\varphi}$. The lower state is $u=(1,-e^{i\varphi})^T/\sqrt2$, so
$$\gamma=i\oint\langle u|du\rangle=-\pi w,\qquad w=\frac1{2\pi}\oint\frac{d_x\,dd_y-d_y\,dd_x}{d_x^2+d_y^2}.$$
The winding $w$ is an integer, hence $\gamma$ is 0 or $\pi$ modulo $2\pi$. On a circle of assumed radius 0.2$/a$ around the moved point I get $w=1$. A non-zero winding requires a zero of $h$ inside the loop.

A perturbation $\delta h$ that is smaller than $|h|$ everywhere on the loop cannot change $w$. This is the sense in which the point moves but survives. A large perturbation can remove it: at $g=2$ the two zeros meet at $k_xa=2\pi/\sqrt3$, modulo a reciprocal vector, and for $g>2$ the bound $|h|\ge(g-2)t$ leaves a gap.

## 3. Li overlayer: six orbitals

I place Li above the centre of every third hexagon, in a $\sqrt3\times\sqrt3$ pattern. Both $\mathbf K$ and $-\mathbf K$ are reciprocal vectors of this larger cell, so both valleys fold onto $\Gamma$. The horizontal mirror is lost, while $C_3$ and $C_2T$ about the Li axis remain.

In the model, Li enters through the carbon hoppings alone. The six carbons around a Li are equivalent and keep a common on-site energy. Bonds around the Li hexagon have hopping $-t_1$, and bonds linking such hexagons have $-t_2$. I use assumed values $t_1=$ 2.8 eV and $t_2=$ 3.0 eV.

Number the ring sites $j=0,\dots,5$, with A on even $j$. The external bond of site $j$ leads to site $j+3$ of a neighbouring cell. At $\Gamma$ the ring states $e^{i\pi mj/3}$ therefore diagonalise the problem:
$$E_m=-2t_1\cos\frac{\pi m}{3}-(-1)^m t_2 .$$

| $m$ | $E_m$ | value (eV) |
|---|---|---|
| $0$ | $-2t_1-t_2$ | −8.60 |
| $\pm2$ | $t_1-t_2$ | −0.200 |
| $\pm1$ | $t_2-t_1$ | 0.200 |
| $3$ | $2t_1+t_2$ | 8.60 |

For $t_1=t_2$ the four middle states meet at zero: these are the two folded Dirac points. For unequal hoppings they split into two doublets, with a gap at $\Gamma$ of
$$\Delta_\Gamma=2|t_1-t_2|,$$
here 0.400 eV.

**Which matrix element does it?** At $\mathbf K$ the A sum has $C_3$ eigenvalue $\omega$; at $-\mathbf K$ the B sum has the same eigenvalue. The primitive translations used to keep these two apart. With amplitudes $(1,\omega^*,\omega)/\sqrt3$ on sites $(0,2,4)$ and on sites $(1,3,5)$, I find
$$\langle A,\mathbf K|H|B,-\mathbf K\rangle=(t_1-t_2)\,\omega^* .$$
This intervalley element respects both $C_3$ and $C_2T$.

**Could the crossings have moved elsewhere?** Let $p_0,p_2,p_4$ be the Bloch phases of the three external bonds, taken from A to B. Their lattice vectors sum to zero, so $p_0p_2p_4=1$. Up to an overall sign, the $3\times3$ block between A and B has
$$\det Q=2t_1^3+t_2^3-t_1^2t_2\,(p_0+p_2+p_4).$$
A zero-energy state needs $\det Q=0$, that is, with $r=t_2/t_1$,
$$p_0+p_2+p_4=\frac2r+r^2 .$$
The left side has modulus at most 3. By the inequality of arithmetic and geometric means, $1/r+1/r+r^2\ge3$, with equality at $r=1$ alone. Hence for positive $t_1\ne t_2$ there is no zero-energy state at any $\mathbf k$. Since the A–B structure pairs each energy $E$ with $-E$, the three lower bands are separated from the three upper ones throughout the zone.

## 4. Against the general statement

| Kept | Broken | Result in the models |
|---|---|---|
| primitive translations, $C_2T$, $C_3$ | none of these | crossing at $\mathbf K$ |
| primitive translations, $C_2T$ | $C_3$, with $0<g<2$ | crossing moves along $k_x$ |
| $C_2T$, $C_3$ | primitive translations, with $t_1\ne t_2$ | gap at every $\mathbf k$ |

The Berry phase agrees with the last row. At $t_1=t_2$, a small loop around $\Gamma$ encloses both folded points. Their windings are $+1$ and $-1$, and the remaining lower band has winding zero there. The total phase of the three lower bands is 0 modulo $2\pi$, so it demands no degeneracy inside the loop. Under these premises, with the primitive translations kept, $C_2T$ protects each Dirac point until it meets its partner; the Li pattern folds both points onto $\Gamma$, and $t_1\ne t_2$ opens the gap.